**Storage time of a long-base p⁺n diode: numerical tests and a silicon example**

The program tests \(\mathrm{erf}\sqrt{t_s/\tau}=I_F/(I_F+I_R)\), where \(t_s\) is the storage time, \(\tau\) the hole lifetime, and \(I_F\) and \(I_R\) the forward and reverse currents. It asserts that a finite-difference base, evolved through its eigenmodes, reproduces the storage time, density profile and remaining charge for five current ratios; the largest relative error in storage time is 5.6e-4. Symbolic differentiation and quadrature test the impulse solution and the closed-form profile. For a silicon diode with rough typical parameters and equal currents of 2 mA, the formula gives 2.275 µs, with 59 % of the initial charge still stored. A separate time-stepped model asserts that depletion charge lengthens storage, while electron injection into the p⁺ side and resistor drive shorten it. The output shows changes of +18.2 %, −9.2 % and −6.5 % for these effects, and −0.9 % for finite injection with the base field at a fixed hole lifetime; a lifetime that rises with injection can reverse the sign of this last change. Together they give +2.2 % through cancellation, which is particular to this example and depends on the depletion approximation, the fixed lifetime and the assumed p⁺-side parameters.

## Verification by program

```python
"""Storage time of a long-base p+n diode switched from I_F to -I_R.
Result under test: erf(sqrt(t_s/tau)) = I_F/(I_F+I_R).
Excess holes p(x,t) obey p_t = D p_xx - p/tau for x > 0, with junction
current -q A D p_x(0,t); t_s is the time at which p(0,t) reaches zero.
Scaled symbols: X = x/L, L = sqrt(D tau), T = t/tau, r = I_R/I_F,
density in units of its steady forward value at the junction of a long base.
A second model in cm, s, A, V sizes effects that the result neglects.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfinv


def storage_formula(r):
    return erfinv(1 / (1 + r))**2


def step_response(X, T):
    s = np.sqrt(T)
    return 0.5 * (np.exp(-X) * erfc(X / (2 * s) - s)
                  - np.exp(X) * erfc(X / (2 * s) + s))


def profile_formula(X, T, r):
    return np.exp(-X) - (1 + r) * step_response(X, T)


class DiscreteBase:
    """Finite-difference base, evolved exactly in time by its eigenmodes."""

    def __init__(self, width, h=0.01):
        n = int(round(width / h))
        self.X = h * np.arange(n)
        self.volume = np.full(n, h)
        self.volume[0] = h / 2
        diagonal = np.full(n, 2 / h**2 + 1)
        off = np.full(n - 1, -1 / h**2)
        off[0] *= np.sqrt(2)
        self.rate, self.modes = eigh_tridiagonal(diagonal, off)
        self.root = np.sqrt(self.volume)
        source = np.zeros(n)
        source[0] = 1 / self.root[0]
        # steady forward state: loss operator applied to p equals injection
        self.amplitude = (self.modes.T @ source) / self.rate
        self.steady = (self.modes @ self.amplitude) / self.root

    def density(self, T, r):
        decayed = self.modes @ (np.exp(-self.rate * T) * self.amplitude)
        return -r * self.steady + (1 + r) * decayed / self.root

    def storage(self, r):
        weight = self.modes[0] * self.amplitude / self.root[0]

        def junction(T):
            return (-r * self.steady[0]
                    + (1 + r) * np.sum(weight * np.exp(-self.rate * T)))
        return brentq(junction, 1e-8, 30, xtol=1e-12)


# ---- impulse solution and closed profile
x, t = sp.symbols("x t", positive=True)
G = sp.exp(-t - x**2 / (4 * t)) / sp.sqrt(sp.pi * t)
residual = sp.simplify((sp.diff(G, t) - sp.diff(G, x, 2) + G) / G)
assert residual == 0
assert sp.limit(sp.diff(G, x), x, 0) == 0


def impulse(X, T):
    return np.exp(-T - X**2 / (4 * T)) / np.sqrt(np.pi * T)


for T in (0.1, 0.7):
    content = quad(lambda X: impulse(X, T), 0, 20, points=[1.0], limit=200)[0]
    assert abs(content - np.exp(-T)) < 1e-8
    for X in (0.0, 0.4, 1.5):
        # substitution T = v^2 removes the integrable singularity
        summed = quad(lambda v: 2 / np.sqrt(np.pi)
                      * np.exp(-v * v - (X**2 / (4 * v * v) if X else 0.0)),
                      0, np.sqrt(T))[0]
        assert abs(summed - step_response(X, T)) < 1e-8

# ---- storage time, profile, positivity and charge from the discrete base
base = DiscreteBase(12.0)
ratios = (0.1, 0.5, 1.0, 2.0, 5.0)
numeric_times = []
worst_time = worst_profile = worst_charge = 0.0
for r in ratios:
    T_num = base.storage(r)
    numeric_times.append(T_num)
    worst_time = max(worst_time, abs(T_num / storage_formula(r) - 1))
    p_num = base.density(T_num, r)
    worst_profile = max(worst_profile, np.max(np.abs(
        p_num - profile_formula(base.X, T_num, r))))
    charge = np.sum(base.volume * p_num)
    worst_charge = max(worst_charge,
                       abs(charge - ((1 + r) * np.exp(-T_num) - r)))
    assert charge > 0 and T_num < np.log(1 + 1 / r)
    for fraction in (0.2, 0.6, 0.95):
        assert np.min(base.density(fraction * T_num, r)) > -1e-9
# spatial error of the grid is of order h^2/T, largest for the shortest time
assert worst_time < 2e-3 and worst_profile < 2e-3 and worst_charge < 1e-3
y_fast = 1 / 21
fast_series = np.pi / 4 * y_fast**2 * (1 + np.pi * y_fast**2 / 6)
assert abs(fast_series / storage_formula(20.0) - 1) < 1e-4

# ---- silicon example, rough typical parameters
q = const.e
temperature = 300.0
VT = const.k * temperature / q
eps = 11.7 * const.epsilon_0 / 100          # F/cm
ni, ND, NA = 1e10, 1e16, 1e19               # cm^-3
mu_p, mu_n = 430.0, 1200.0                  # cm^2/(V s)
Dp, Dn = mu_p * VT, mu_n * VT
tau, area, width = 10e-6, 0.01, 0.05        # s, cm^2, cm
IF, IR, supply = 2e-3, 2e-3, 10.0           # A, A, V
L = np.sqrt(Dp * tau)
r0 = IR / IF
T0 = storage_formula(r0)
ts = T0 * tau
p_start = IF * L / (q * area * Dp)
V_start = VT * np.log(p_start * (ND + p_start) / ni**2)
Vbi = VT * np.log(NA * ND / ni**2)
narrowing, D_emit, tau_emit = 0.050, 3.0, 30e-9   # eV, cm^2/s, s
J0_emit = (q * ni**2 * np.exp(narrowing / VT) * D_emit
           / (NA * np.sqrt(D_emit * tau_emit)))
J0_base = q * ni**2 * Dp / (ND * L)


def depletion_charge(V):
    return np.sqrt(2 * q * eps * ND * (Vbi - V))


def edge_density(V):
    c = ni**2 * np.expm1(V / VT)
    return 2 * c / (ND + np.sqrt(ND**2 + 4 * c))


def device_times(field=False, depletion=False, emitter=False, resistor=False):
    """Times at which p(0) is 1 % of its start and at which V = 0."""
    n = 500
    h = width / n
    volume = np.full(n, h)
    volume[0] = h / 2
    unit = np.zeros(n)
    unit[0] = 1.0

    def advance(p, V, J, dt):
        face = 0.5 * (p + np.append(p[1:], 0.0))
        if field:
            electrons = ND + face
            diffusivity = ((electrons + face)
                           / (electrons / Dp + face / Dn))
            drift = J / q * Dp * face / (Dp * face + Dn * electrons)
        else:
            diffusivity = np.full(n, Dp)
            drift = np.zeros(n)
        link = diffusivity / h
        bands = np.zeros((3, n))
        bands[1] = volume * (1 / dt + 1 / tau) + link
        bands[1, 1:] += link[:-1]
        bands[0, 1:] = -link[:-1]
        bands[2, :-1] = -link[:-1]
        known = volume * p / dt - drift
        known[1:] += drift[:-1]
        free, response = solve_banded(
            (1, 1), bands, np.column_stack((known, unit))).T

        def hole_flux(Vnew):
            current = J
            if depletion:
                current += (depletion_charge(Vnew)
                            - depletion_charge(V)) / dt
            if emitter:
                current -= J0_emit * np.expm1(Vnew / VT)
            return current / q

        def mismatch(Vnew):
            return (edge_density(Vnew) - free[0]
                    - response[0] * hole_flux(Vnew))

        if mismatch(0.0) >= 0:
            return None
        Vnew = brentq(mismatch, 0.0, 0.85, xtol=1e-11)
        return free + response * hole_flux(Vnew), Vnew

    p = p_start * np.exp(-h * np.arange(n) / L)
    V = V_start
    for _ in range(40):
        p, V = advance(p, V, IF / area, 20e-6)
    initial = p[0]
    dt = 2e-9
    t_one_percent = None
    for step in range(1, 5001):
        reverse = IR * (1 + V / supply) if resistor else IR
        state = advance(p, V, -reverse / area, dt)
        if state is None:
            if t_one_percent is None:
                t_one_percent = step * dt
            return t_one_percent, step * dt
        p, V = state
        if t_one_percent is None and p[0] <= 0.01 * initial:
            t_one_percent = step * dt
    raise RuntimeError("junction voltage did not reach zero")


plain = device_times()
with_field = device_times(field=True)
with_depletion = device_times(depletion=True)
with_emitter = device_times(emitter=True)
with_resistor = device_times(resistor=True)
with_all = device_times(True, True, True, True)
assert abs(plain[1] / ts - 1) < 0.01        # first-order time stepping
assert with_depletion[1] > plain[1]
assert with_emitter[1] < plain[1]
assert with_resistor[1] < plain[1]


def change(result):
    return 100 * (result[1] / plain[1] - 1)


T_wide = base.storage(r0)
finite_change = 100 * (DiscreteBase(width / L).storage(r0) / T_wide - 1)
short_T = DiscreteBase(1.0).storage(r0)
assert abs(finite_change) < 1 and short_T < 0.95 * T_wide

grid = np.linspace(0, 5, 50001)
end_profile = profile_formula(grid, T0, r0)
peak = np.argmax(end_profile)
left = (1 + r0) * np.exp(-T0) - r0
depletion_width = np.sqrt(2 * eps * (Vbi - V_start) / (q * ND))
J_rec = q * ni * depletion_width / (2 * tau) * np.exp(V_start / (2 * VT))
peak_field = np.sqrt(2 * q * ND * (Vbi + supply) / eps)
dep_swing = area * (depletion_charge(0) - depletion_charge(V_start))

print("SCALED RESULTS: I_R/I_F, t_s/tau formula, numeric, ln(1+I_F/I_R)")
for r, T_num in zip(ratios, numeric_times):
    print(f"{r:4.1f} {storage_formula(r):9.5f} {T_num:9.5f}"
          f" {np.log(1 + 1 / r):9.5f}")
print(f"largest relative error of numeric t_s: {worst_time:.1e}")
print(f"largest profile error (scaled): {worst_profile:.1e}")
print(f"largest charge error (scaled): {worst_charge:.1e}")
print(f"I_R/I_F=20: t_s/tau {storage_formula(20.0):.6f},"
      f" series {fast_series:.6f}")
print("SILICON EXAMPLE, rough typical parameters")
print(f"temperature {temperature:.0f} K, kT/q {1000 * VT:.2f} mV")
print(f"N_D {ND:.1e}, N_A {NA:.1e}, n_i {ni:.1e} cm^-3")
print(f"mobility: holes {mu_p:.0f}, electrons {mu_n:.0f} cm2/Vs")
print(f"hole diffusivity D {Dp:.2f} cm2/s")
print(f"lifetime {tau * 1e6:.1f} us, area {area:.3f} cm2")
print(f"diffusion length {L * 1e4:.1f} um, base {width * 1e4:.0f} um")
print(f"I_F {IF * 1e3:.1f} mA, I_R {IR * 1e3:.1f} mA")
print(f"initial junction hole density {p_start:.3e} cm^-3")
print(f"initial density / N_D {p_start / ND:.3f}")
print(f"initial junction voltage {V_start:.3f} V")
print(f"I_F/(I_F+I_R) {IF / (IF + IR):.4f}")
print(f"sqrt(t_s/tau) {np.sqrt(T0):.5f}, t_s/tau {T0:.5f}")
print(f"storage time t_s {ts * 1e6:.3f} us")
print(f"zero-charge estimate {tau * np.log(1 + IF / IR) * 1e6:.3f} us")
print(f"initial stored charge {IF * tau * 1e9:.2f} nC")
print(f"charge left at t_s {left * IF * tau * 1e9:.2f} nC,"
      f" fraction {left:.4f}")
print(f"charge extracted by I_R {IR * ts * 1e9:.2f} nC")
print(f"charge recombined by t_s"
      f" {(IF * tau * (1 - left) - IR * ts) * 1e9:.2f} nC")
print(f"density maximum at t_s: depth {grid[peak] * L * 1e4:.1f} um,"
      f" height {end_profile[peak]:.4f} of initial p(0)")
print("NEGLECTED EFFECTS: change of time to V=0")
print(f"plain device model: V=0 at {plain[1] * 1e6:.3f} us")
print(f"finite injection and base field {change(with_field):+.1f} %")
print(f"depletion charge {change(with_depletion):+.1f} %,"
      f" swing {dep_swing * 1e9:.3f} nC")
print(f"time to 1% density: plain {plain[0] * 1e6:.3f} us,"
      f" with depletion {with_depletion[0] * 1e6:.3f} us")
print(f"time to V=0 with depletion {with_depletion[1] * 1e6:.3f} us")
print(f"p+ side: narrowing {narrowing * 1000:.0f} meV,"
      f" D {D_emit:.1f} cm2/s, lifetime {tau_emit * 1e9:.0f} ns")
print(f"electron/hole injection ratio {J0_emit / J0_base:.3f},"
      f" effect {change(with_emitter):+.1f} %")
print(f"resistor drive, {supply:.0f} V and {supply / IR / 1000:.1f} kohm:"
      f" {change(with_resistor):+.1f} %")
print(f"all four together {change(with_all):+.1f} %,"
      f" V=0 at {with_all[1] * 1e6:.3f} us")
print(f"finite base width {finite_change:+.3f} %")
print(f"base of one L: t_s/tau {short_T:.5f}, long base {T_wide:.5f}")
print(f"depletion recombination / I_F {100 * J_rec * area / IF:.2f} %")
print(f"peak field after recovery {peak_field / 1e6:.3f} MV/cm")
print(f"t_s at 400 K if tau grows as T^2: {ts * (400 / 300)**2 * 1e6:.2f} us")
print("tests ok")
```

Output:

```
SCALED RESULTS: I_R/I_F, t_s/tau formula, numeric, ln(1+I_F/I_R)
 0.1   1.42910   1.42911   2.39790
 0.5   0.46795   0.46796   1.09861
 1.0   0.22747   0.22748   0.69315
 2.0   0.09276   0.09278   0.40547
 5.0   0.02214   0.02215   0.18232
largest relative error of numeric t_s: 5.6e-04
largest profile error (scaled): 2.8e-04
largest charge error (scaled): 1.2e-05
I_R/I_F=20: t_s/tau 0.001783, series 0.001783
SILICON EXAMPLE, rough typical parameters
temperature 300 K, kT/q 25.85 mV
N_D 1.0e+16, N_A 1.0e+19, n_i 1.0e+10 cm^-3
mobility: holes 430, electrons 1200 cm2/Vs
hole diffusivity D 11.12 cm2/s
lifetime 10.0 us, area 0.010 cm2
diffusion length 105.4 um, base 500 um
I_F 2.0 mA, I_R 2.0 mA
initial junction hole density 1.184e+15 cm^-3
initial density / N_D 0.118
initial junction voltage 0.662 V
I_F/(I_F+I_R) 0.5000
sqrt(t_s/tau) 0.47694, t_s/tau 0.22747
storage time t_s 2.275 us
zero-charge estimate 6.931 us
initial stored charge 20.00 nC
charge left at t_s 11.86 nC, fraction 0.5931
charge extracted by I_R 4.55 nC
charge recombined by t_s 3.59 nC
density maximum at t_s: depth 78.6 um, height 0.3165 of initial p(0)
NEGLECTED EFFECTS: change of time to V=0
plain device model: V=0 at 2.276 us
finite injection and base field -0.9 %
depletion charge +18.2 %, swing 0.268 nC
time to 1% density: plain 2.224 us, with depletion 2.294 us
time to V=0 with depletion 2.690 us
p+ side: narrowing 50 meV, D 3.0 cm2/s, lifetime 30 ns
electron/hole injection ratio 0.066, effect -9.2 %
resistor drive, 10 V and 5.0 kohm: -6.5 %
all four together +2.2 %, V=0 at 2.326 us
finite base width -0.036 %
base of one L: t_s/tau 0.12351, long base 0.22748
depletion recombination / I_F 0.25 %
peak field after recovery 0.184 MV/cm
t_s at 400 K if tau grows as T^2: 4.04 us
tests ok
```
